# Radial Moments of Nodeless Dirac–Coulomb States: a numerical check

```python
"""Moments of nodeless Dirac-Coulomb states (point nucleus, Hartree units).

Result under test, for kappa < 0 and both radial functions without nodes:
  <r^k> = Gamma(2g+1+k)/Gamma(2g+1) * (|kappa|/(2Z))^k,  k > -(2g+1),
  g = sqrt(kappa^2 - (Z/c)^2);  the mean diverges for k <= -(2g+1).
P, Q: large and small radial functions; eps: energy minus rest energy c^2.
The numerical solver integrates the radial equations in x = ln r from
arbitrary starting vectors, so it assumes neither g nor the energy.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq
from scipy.special import gamma as gamma_function

C = 1.0 / constants.fine_structure
BOHR_PM = constants.physical_constants["Bohr radius"][0] * 1e12


def exponent(z, kappa, c=C):
    return np.sqrt(kappa**2 - (z / c)**2)


def moment_formula(z, kappa, k, g=None):
    g = exponent(z, kappa) if g is None else g
    ratio = gamma_function(2*g + 1 + k) / gamma_function(2*g + 1)
    return ratio * (abs(kappa) / (2*z))**k


def integrate(z, kappa, eps, c, x_start, x_end, grid=None):
    def rhs(x, y):
        r = np.exp(x)
        return [-kappa*y[0] + ((eps + 2*c*c)*r + z)/c*y[1],
                kappa*y[1] - (eps*r + z)/c*y[0]]
    sol = solve_ivp(rhs, (x_start, x_end), [1.0, -0.5], method="DOP853",
                    rtol=1e-11, atol=1e-13, t_eval=grid)
    assert sol.success
    return sol.y


def bound_state(z, kappa, n, c=C):
    """Shoot outward and inward; return eps and two pieces (x, P, Q)."""
    x0, xm, x1 = np.log(1e-14), np.log(n*n/z), np.log(25*n/z)

    def mismatch(eps):
        a = integrate(z, kappa, eps, c, x0, xm)[:, -1]
        b = integrate(z, kappa, eps, c, x1, xm)[:, -1]
        return (a[0]*b[1] - a[1]*b[0]) / np.linalg.norm(a) / np.linalg.norm(b)

    e_nr = -z*z / (2*n*n)
    eps = brentq(mismatch, 1.3*e_nr, 0.95*e_nr, xtol=1e-9)
    xa, xb = np.linspace(x0, xm, 4001), np.linspace(x1, xm, 4001)
    a = integrate(z, kappa, eps, c, x0, xm, xa)
    b = integrate(z, kappa, eps, c, x1, xm, xb)
    b = b * (a[:, -1] @ b[:, -1]) / (b[:, -1] @ b[:, -1])
    return eps, [(xa, a[0], a[1]), (xb[::-1], b[0][::-1], b[1][::-1])]


def moment_numeric(pieces, k):
    def integral(power):
        return sum(simpson(np.exp((power + 1)*x)*(p*p + q*q), x=x)
                   for x, p, q in pieces)
    return integral(k) / integral(0)


def count_nodes(pieces, component):
    # the first decades still carry the arbitrary starting vector
    f = np.concatenate([piece[component][piece[0] > np.log(1e-8)]
                        for piece in pieces])
    return int(np.sum(f[1:]*f[:-1] < 0))


def decade_ratio(z, kappa, k):
    """Contribution to <r^k> of one decade of r over the next outer one."""
    grid = np.linspace(np.log(1e-12), np.log(1e-10), 2001)
    p, q = integrate(z, kappa, -z*z/(2*kappa**2), C,
                     np.log(1e-30), grid[-1], grid)
    f = np.exp((k + 1)*grid) * (p*p + q*q)
    return simpson(f[:1001], x=grid[:1001]) / simpson(f[1000:], x=grid[1000:])


def moment_log_quadrature(z, kappa, k):
    """Quadrature of the density r^(2g) exp(-2Zr/|kappa|) in x = ln r."""
    g, lam = exponent(z, kappa), z/abs(kappa)
    x = np.linspace(-3000.0, np.log(40/lam), 300001)
    top = np.sum(np.exp((2*g + 1 + k)*x - 2*lam*np.exp(x)))
    return top / np.sum(np.exp((2*g + 1)*x - 2*lam*np.exp(x)))


# Symbolic check that the closed solution obeys both radial equations.
# t = -Q/P parametrizes g and Z/c rationally, with g^2 + (Z/c)^2 = K^2.
K, t, r, c = sp.symbols("K t r c", positive=True)
g_s = K*(1 - t**2)/(1 + t**2)
Z_s = c*2*K*t/(1 + t**2)
E_s = c**2*g_s/K
log_slope = sp.diff(g_s*sp.log(r) - Z_s*r/K, r)
res_p = log_slope - K/r - (E_s + c**2 + Z_s/r)/c*(-t)
res_q = -t*log_slope - (-K/r)*(-t) + (E_s - c**2 + Z_s/r)/c
assert sp.simplify(g_s**2 + (Z_s/c)**2 - K**2) == 0
assert sp.simplify(res_p) == 0 and sp.simplify(res_q) == 0

Z = 80
print(f"speed of light c = {C:.6f} a.u.")
print(f"model charge Z = {Z}, Z/c = {Z/C:.6f}")
for name, kappa in (("1s1/2", -1), ("2p3/2", -2)):
    n = abs(kappa)
    g = exponent(Z, kappa)
    eps, pieces = bound_state(Z, kappa, n)
    eps_formula = C*C*(g/n - 1)
    assert abs(eps/eps_formula - 1) < 1e-7
    assert count_nodes(pieces, 1) == 0 and count_nodes(pieces, 2) == 0
    print(f"{name}: kappa = {kappa}, gamma = {g:.6f}, "
          f"lambda = {Z/n:.1f} 1/bohr")
    print(f"  Q/P = {-(n - g)/(Z/C):.6f}")
    q_over_p = pieces[0][2][-1] / pieces[0][1][-1]
    assert abs(q_over_p + (n - g)/(Z/C)) < 1e-6
    print(f"  E - c^2: formula {eps_formula:.5f}, "
          f"numerical {eps:.5f} hartree")
    for k in (-2, -1, 0.5, 1, 2):
        formula, numeric = moment_formula(Z, kappa, k), moment_numeric(pieces, k)
        assert abs(numeric/formula - 1) < 1e-6
        nonrel = moment_formula(Z, kappa, k, g=n)
        print(f"  <r^{k}>: formula {formula:.7g}, numerical {numeric:.7g}, "
              f"nonrel. {nonrel:.7g} bohr^{k}")
    special = {1: n*(2*g + 1)/(2*Z), -1: Z/(n*g),
               -2: 2*Z*Z/(n*n*g*(2*g - 1))}
    for k, value in special.items():
        assert abs(moment_numeric(pieces, k)/value - 1) < 1e-6
    mean_r, mean_r_nr = moment_formula(Z, kappa, 1), moment_formula(Z, kappa, 1, n)
    print(f"  <r> = {mean_r*BOHR_PM:.5f} pm, "
          f"relativistic/nonrel. = {mean_r/mean_r_nr:.5f}")

# Nonrelativistic limit: the same solver with a very large speed of light.
_, pieces = bound_state(Z, -1, 1, c=1e5)
for k in (-2, -1, 1, 2):
    assert abs(moment_numeric(pieces, k)/moment_formula(Z, -1, k, 1) - 1) < 1e-5

# States outside the class: at least one component has a node.
for name, kappa, expected in (("2p1/2", 1, (0, 1)), ("2s1/2", -1, (1, 1))):
    eps, pieces = bound_state(Z, kappa, 2)
    nodes = (count_nodes(pieces, 1), count_nodes(pieces, 2))
    assert nodes == expected
    print(f"{name}: E - c^2 = {eps:.4f} hartree, "
          f"nodes of P = {nodes[0]}, of Q = {nodes[1]}")
    if kappa == 1:
        true_r, misused = moment_numeric(pieces, 1), moment_formula(Z, kappa, 1)
        assert abs(true_r/misused - 1) > 0.1
        print(f"  <r> numerical = {true_r:.6f} bohr, "
              f"formula misapplied = {misused:.6f} bohr")

# Convergence at the nucleus: ratio < 1 converges, ratio >= 1 diverges.
z_critical = C*np.sqrt(1 - 0.25)
print(f"threshold for <r^-2>, kappa = -1: Z = {z_critical:.4f}")
print("ratio of contributions, inner decade of r / next outer decade:")
for z, kappa, k, converges in ((118, -1, -2, True), (119, -1, -2, False),
                               (1, -1, -3, False), (137, -2, -4, True),
                               (137, -2, -5, False)):
    ratio, g = decade_ratio(z, kappa, k), exponent(z, kappa)
    assert abs(ratio/10**(-(2*g + 1 + k)) - 1) < 1e-6
    assert (ratio < 1) == converges
    print(f"  Z = {z}, kappa = {kappa}, k = {k}: gamma = {g:.6f}, "
          f"2 gamma+1+k = {2*g + 1 + k:.6f}, ratio = {ratio:.6f}")

# Finite values close to the limits of convergence.
for z, k in ((118, -2), (137, -1)):
    formula, numeric = moment_formula(z, -1, k), moment_log_quadrature(z, -1, k)
    assert abs(numeric/formula - 1) < 1e-7
    print(f"Z = {z}, kappa = -1: <r^{k}> = {formula:.6g} bohr^{k}, "
          f"nonrel. {moment_formula(z, -1, k, 1):.6g} bohr^{k}")

print("verified")
```

Running it gives:

```
speed of light c = 137.035999 a.u.
model charge Z = 80, Z/c = 0.583788
1s1/2: kappa = -1, gamma = 0.811906, lambda = 80.0 1/bohr
  Q/P = -0.322196
  E - c^2: formula -3532.19209, numerical -3532.19209 hartree
  <r^-2>: formula 25272.63, numerical 25272.63, nonrel. 12800 bohr^-2
  <r^-1>: formula 98.53358, numerical 98.53358, nonrel. 80 bohr^-1
  <r^0.5>: formula 0.122134, numerical 0.122134, nonrel. 0.131367 bohr^0.5
  <r^1>: formula 0.01639882, numerical 0.01639882, nonrel. 0.01875 bohr^1
  <r^2>: formula 0.0003714141, numerical 0.0003714141, nonrel. 0.00046875 bohr^2
  <r> = 0.86779 pm, relativistic/nonrel. = 0.87460
2p3/2: kappa = -2, gamma = 1.912901, lambda = 40.0 1/bohr
  Q/P = -0.149196
  E - c^2: formula -817.80750, numerical -817.80750 hartree
  <r^-2>: formula 591.9917, numerical 591.9917, nonrel. 533.3333 bohr^-2
  <r^-1>: formula 20.91065, numerical 20.91065, nonrel. 20 bohr^-1
  <r^0.5>: formula 0.2393373, numerical 0.2393373, nonrel. 0.2438375 bohr^0.5
  <r^1>: formula 0.06032253, numerical 0.06032253, nonrel. 0.0625 bohr^1
  <r^2>: formula 0.00439284, numerical 0.00439284, nonrel. 0.0046875 bohr^2
  <r> = 3.19213 pm, relativistic/nonrel. = 0.96516
2p1/2: E - c^2 = -904.8478 hartree, nodes of P = 0, of Q = 1
  <r> numerical = 0.052474 bohr, formula misapplied = 0.016399 bohr
2s1/2: E - c^2 = -904.8478 hartree, nodes of P = 1, of Q = 1
threshold for <r^-2>, kappa = -1: Z = 118.6767
ratio of contributions, inner decade of r / next outer decade:
  Z = 118, kappa = -1, k = -2: gamma = 0.508457, 2 gamma+1+k = 0.016913, ratio = 0.961804
  Z = 119, kappa = -1, k = -2: gamma = 0.495891, 2 gamma+1+k = -0.008219, ratio = 1.019104
  Z = 1, kappa = -1, k = -3: gamma = 0.999973, 2 gamma+1+k = -0.000053, ratio = 1.000123
  Z = 137, kappa = -2, k = -4: gamma = 1.732202, 2 gamma+1+k = 0.464405, ratio = 0.343238
  Z = 137, kappa = -2, k = -5: gamma = 1.732202, 2 gamma+1+k = -0.535595, ratio = 3.432378
Z = 118, kappa = -1: <r^-2> = 3.23827e+06 bohr^-2, nonrel. 27848 bohr^-2
Z = 137, kappa = -1: <r^-1> = 5977.3 bohr^-1, nonrel. 137 bohr^-1
verified
```
